## Appendix: Planar-averaged potential of a charged defect in a rutile supercell

### Conventions

SI units are used, and permittivities are relative. $V$ is the electrostatic potential, positive near a positive charge, so an electron has the potential energy $-eV$. The charge $q$ has its sign included. A profile "along $a$" is the average of $V$ over planes normal to the $a$ axis, plotted against the position on that axis; a profile "along $c$" is defined likewise. The symbol $L$ stands for the supercell period along the chosen axis, and $\Omega$ for the supercell volume.

### Problem

A rutile TiO$_2$ supercell repeats the tetragonal unit cell 4 times along each $a$ axis and 6 times along $c$. The compiled lattice constants (Burdett 1987, 295 K) are $a$ = 4.59308 Å and $c$ = 2.95889 Å. Each supercell holds one defect of charge $q=+Ze$ with $Z$ = 2, and a uniform background of total charge $-q$ makes the cell neutral.

**System 1.** The crystal is modelled as a homogeneous linear dielectric, and the defect as a point charge. The permittivity along $c$ is the compiled static value $\varepsilon_c$ = 170 (Crystal data cards, temperature not stated). The permittivity along $a$ is an assumed parameter, $\varepsilon_a$ = 90.

**System 2.** A second model dielectric has the same supercell and the same $q$, but its permittivities $\varepsilon_a'$ and $\varepsilon_c'$ are unknown. Its defect charge fills a sphere of assumed radius $b$ = 2 Å uniformly. The planar-averaged potential $U$ is given relative to a reference that is the same for both profiles but whose position is unknown. The defect is centred at $z=0$. The readings below are made up for this exercise and rounded to four decimals.

| Profile | $U(L/4)$ in V | $U(L/2)$ in V | $U(3L/4)$ in V |
|---|---|---|---|
| along $a$ | 0.1686 | 0.0625 | 0.1686 |
| along $c$ | 0.1751 | 0.0902 | 0.1751 |

Tasks:

1. Derive the planar-averaged potential of the periodic point charge, with its cell average set to zero.
2. For system 1, find the curvature, the value in the defect plane and the value halfway between defect planes, along $a$ and along $c$.
3. Find how the two halfway values change when the supercell is doubled along $c$.
4. For system 2, find $q/\varepsilon_a'$ and $q/\varepsilon_c'$ from the readings, and from them the permittivities.
5. For system 2, find the cell average of $U$ from each profile, first with the charge treated as a point and then with its finite radius.

### Solution

#### 1. The potential profile

**Reduction to one dimension.** Let $z$ run along the chosen axis, and let $x$ and $y$ run along the other two. The permittivity tensor of the tetragonal crystal is diagonal in these axes, so Poisson's equation reads

$$
\varepsilon_0\left(\varepsilon_x\frac{\partial^2 V}{\partial x^2}+\varepsilon_y\frac{\partial^2 V}{\partial y^2}+\varepsilon_z\frac{\partial^2 V}{\partial z^2}\right)=-\rho .
$$

Average both sides over one supercell cross-section of area $A=\Omega/L$. The average of $\partial^2V/\partial x^2$ is proportional to the difference of $\partial V/\partial x$ between opposite cell faces, and this difference vanishes because $V$ is periodic. The $y$ term vanishes for the same reason. With a bar for the planar average,

$$
\varepsilon_0\varepsilon_z\,\frac{d^2\bar V}{dz^2}=-\bar\rho(z).
$$

The profile along an axis therefore depends on the permittivity along that axis and on neither of the other two.

**Charge density.** The point charge contributes a sheet of charge $q/A$ per area at $z=0$ and at every multiple of $L$. The background contributes $-q/\Omega$ everywhere. Between two sheets, $0<z<L$, the background alone remains:

$$
\frac{d^2\bar V}{dz^2}=\kappa,\qquad \kappa=\frac{q}{\varepsilon_0\varepsilon_z\Omega}.
$$

**Integration.** Two integrations give

$$
\bar V(z)=\tfrac12\kappa z^2+\alpha z+\beta .
$$

The potential is continuous across a charge sheet and periodic, so $\bar V(0)=\bar V(L)$, which requires $\alpha=-\kappa L/2$. The zero cell average requires

$$
\frac1L\int_0^L\bar V\,dz=\frac{\kappa L^2}{6}-\frac{\kappa L^2}{4}+\beta=0,
$$

so $\beta=\kappa L^2/12$. The result is

$$
\boxed{\;\bar V(z)=\frac{q}{2\varepsilon_0\varepsilon_z\Omega}\left(z^2-Lz+\frac{L^2}{6}\right),\qquad 0\le z\le L\;}
$$

In Gaussian units $\varepsilon_0$ is replaced by $1/(4\pi)$, and the prefactor becomes $2\pi q/(\varepsilon_z\Omega)$.

**Check at the charge sheet.** The slope just above $z=0$ is $-\kappa L/2$. The slope just below $z=0$ equals the slope just below $z=L$, which is $+\kappa L/2$. The slope thus jumps by

$$
-\kappa L=-\frac{qL}{\varepsilon_0\varepsilon_z\Omega}=-\frac{q}{\varepsilon_0\varepsilon_zA},
$$

which is the jump that Gauss's law demands for a sheet of charge $q/A$ per area.

**Check by Fourier series.** For the wave number $G=2\pi n/L$ with $n\neq0$, the sheets have the Fourier coefficient $q/\Omega$ and the uniform background has none. Poisson's equation divides this coefficient by $\varepsilon_0\varepsilon_zG^2$. Adding the terms $n$ and $-n$ gives

$$
\bar V(z)=\frac{\kappa L^2}{2\pi^2}\sum_{n=1}^{\infty}\frac{\cos(2\pi nz/L)}{n^2}.
$$

At $z=L/2$ the sum is $\sum(-1)^n/n^2=-\pi^2/12$, so $\bar V(L/2)=-\kappa L^2/24$. The boxed parabola gives the same value, because $\tfrac14-\tfrac12+\tfrac16=-\tfrac1{12}$.

**Special values.** The parabola yields

$$
\bar V(0)=\frac{\kappa L^2}{12},\qquad
\bar V(L/2)=-\frac{\kappa L^2}{24},\qquad
\bar V(0)-\bar V(L/2)=\frac{\kappa L^2}{8}.
$$

It crosses zero where $z^2-Lz+L^2/6=0$. The crossing nearer to $z=0$ lies at

$$
z_0=\frac L2\left(1-\frac1{\sqrt3}\right).
$$

This position contains neither $q$ nor $\varepsilon_z$: the profile of a point charge equals the cell average there, whatever the charge and the permittivity.

#### 2. Values for system 1

The periods are

$$
L_a=N_aa,\qquad L_c=N_cc,
$$

with $N_a$ = 4 and $N_c$ = 6. This gives $L_a$ = 1.837 nm and $L_c$ = 1.775 nm. The volume $\Omega=L_a^2L_c$ is 5.993 nm³.

The ratio $e/\varepsilon_0$ is 18.10 V nm. Multiplied by $Z$ and divided by $\varepsilon_z\Omega$, it gives $\kappa$ in V nm/nm³ = V/nm². A further factor $L^2$ in nm² leaves volts.

| Quantity | along $a$ | along $c$ |
|---|---|---|
| $\varepsilon_z$ | 90 | 170 |
| $\kappa$ in V/nm² | 0.0671 | 0.0355 |
| $\bar V(0)$ in V | 0.0189 | 0.00933 |
| $\bar V(L/2)$ in V | −0.00944 | −0.00467 |
| $\bar V(0)-\bar V(L/2)$ in V | 0.0283 | 0.0140 |
| $z_0$ in nm | 0.388 | 0.375 |

The column for $a$ rests on the assumed $\varepsilon_a$, apart from $z_0$.

Both profiles belong to the same supercell, so $q$ and $\Omega$ cancel from the ratio of curvatures:

$$
\frac{\kappa_a}{\kappa_c}=\frac{\varepsilon_c}{\varepsilon_a},
$$

which is 1.89. The halfway values also contain the periods:

$$
\frac{\bar V_a(L_a/2)}{\bar V_c(L_c/2)}=\frac{\varepsilon_c}{\varepsilon_a}\,\frac{L_a^2}{L_c^2},
$$

which is 2.02. The potential halfway between defect planes is negative for this positive defect. An electron's potential energy, averaged over that plane, therefore lies above its cell average by 9.44 meV along $a$ and by 4.67 meV along $c$.

#### 3. Supercell doubled along $c$

Doubling $N_c$ doubles both $L_c$ and $\Omega$ and leaves $L_a$ unchanged. The curvature of each profile is inversely proportional to $\Omega$, so both curvatures halve. The halfway value is proportional to $L^2/\Omega$. Along $a$ it is multiplied by $\tfrac12$; along $c$ it is multiplied by $2^2/2=2$.

The new halfway values are −0.00472 V along $a$ and −0.00933 V along $c$. In the original cell the profile along $a$ has the larger magnitude at the halfway plane; in the doubled cell the profile along $c$ has it. Elongation thus flattens both parabolas but deepens the one along the elongated axis, because that parabola extends over twice the distance.

#### 4. Charge over permittivity from the readings

**Effect of the finite radius.** Slice the charged sphere by planes normal to $z$. The slice at height $s$ is a disc of area $\pi(b^2-s^2)$. Dividing by the volume $4\pi b^3/3$ gives the fraction of the charge per unit height,

$$
p(s)=\frac{3(b^2-s^2)}{4b^3},\qquad -b\le s\le b .
$$

Its integral is 1, its first moment is zero by symmetry, and its second moment is

$$
\langle s^2\rangle=\int_{-b}^{b}s^2p(s)\,ds=\frac{b^2}{5}.
$$

By linearity, the profile of the sphere is the boxed profile with $z$ replaced by $z-s$, averaged over $p(s)$. For $b\le z\le L-b$ every shifted argument stays between 0 and $L$, where the parabola holds. The average of $(z-s)^2$ is $z^2+b^2/5$, and the average of $z-s$ is $z$. Hence

$$
\bar V(z)=\frac{\kappa}{2}\left(z^2-Lz+\frac{L^2}{6}+\frac{b^2}{5}\right),\qquad b\le z\le L-b .
$$

Outside the charge, its finite radius adds a constant and leaves the curvature unchanged. The cell average over the full period is still zero, since shifting a periodic function does not alter its average.

The readings are taken at distances of at least $L/4$ from the nearest defect plane. These distances are 4.59 Å along $a$ and 4.44 Å along $c$, both larger than $b$, so the last formula applies to all of them.

**Second difference.** Write $U(z)=C+\bar V(z)$, where $C$ is the unknown cell average of $U$. The combination

$$
D=U(L/4)-2U(L/2)+U(3L/4)
$$

cancels every constant and every term linear in $z$. The quadratic term gives $D=\kappa(L/4)^2$. Therefore

$$
\kappa=\frac{16D}{L^2},\qquad \frac{q}{\varepsilon_z'}=\varepsilon_0\Omega\kappa=\frac{16\,\varepsilon_0\Omega D}{L^2}.
$$

The unit of the last expression is (C V⁻¹ m⁻¹)(m³)(V)/(m²) = C, as required for a charge.

| Quantity | along $a$ | along $c$ |
|---|---|---|
| $D$ in V | 0.2122 | 0.1698 |
| $\kappa$ in V/nm² | 1.01 | 0.862 |
| $q/\varepsilon_z'$ in units of $e$ | 0.333 | 0.285 |
| $\varepsilon_z'$ for the given $Z$ | 6.00 | 7.01 |

The curvature alone fixes the ratio $q/\varepsilon_z'$; the known $Z$ is needed to separate the permittivity from it.

**Rounding.** Each reading may be off by $\delta$ = 0.00005 V, half a unit of its last decimal. The coefficients 1, $-2$ and 1 then allow an error of $4\delta$ in $D$. Relative to the tabulated $D$, this is 0.094 % along $a$ and 0.12 % along $c$. The same percentages apply to $q/\varepsilon_z'$, which is proportional to $D$.

#### 5. The cell average of $U$

**Charge treated as a point.** With $\bar V(L/2)=-\kappa L^2/24$ and $\kappa L^2=16D$, the cell average would be

$$
C_{\rm pt}=U(L/2)+\frac{\kappa L^2}{24}=U(L/2)+\frac{2D}{3}.
$$

This gives 0.20397 V from the profile along $a$ and 0.20340 V from the profile along $c$.

Averaging over planes and then along their normal is an average over the whole cell, so both profiles of one potential must give the same $C$. The two numbers differ by 5.7 × 10⁻⁴ V. To compare this with the rounding, insert $D$:

$$
C_{\rm pt}=\tfrac23\left[U(L/4)+U(3L/4)\right]-\tfrac13U(L/2).
$$

The magnitudes of the coefficients add up to $\tfrac53$, so each value is uncertain by at most $\tfrac53\delta$, and their difference by at most $\tfrac{10}{3}\delta$ = 1.7 × 10⁻⁴ V. The discrepancy is larger than this bound, so rounding does not explain it.

**Charge with its finite radius.** The constant $\kappa b^2/10$ found in part 4 belongs to $\bar V$ and must be subtracted:

$$
C=U(L/2)+\frac{\kappa L^2}{24}-\frac{\kappa b^2}{10}.
$$

The subtracted term is 0.00402 V along $a$ and 0.00345 V along $c$. It differs between the axes because the curvatures differ. The corrected cell averages are 0.19994 V and 0.19995 V.

With $t=8b^2/(5L^2)$, the coefficients of the readings are now $\tfrac23-t$ twice and $-(\tfrac13-2t)$ once. For $t<\tfrac16$, which holds along both axes, their magnitudes add up to $\tfrac53-4t$, less than before. The bound $\tfrac{10}{3}\delta$ therefore still covers the difference of the two averages, and the remaining difference lies within it.

### Result

For a homogeneous linear dielectric with a principal axis along $z$, the profile between point-charge planes is a parabola of curvature $q/(\varepsilon_0\varepsilon_z\Omega)$. Its value halfway between the planes is $-qL^2/(24\varepsilon_0\varepsilon_z\Omega)$ relative to the cell average. A uniformly charged sphere of radius $b$ keeps this curvature outside the charge and raises the parabola there by $qb^2/(10\varepsilon_0\varepsilon_z\Omega)$. The curvature thus yields $q/\varepsilon_z$ without knowledge of the potential reference or of the radius, whereas finding the cell average from the parabola outside the charge in a single profile requires the radius as well.